# Conductivity of a hot electron-positron plasma at leading logarithm: a program that tests the result

```python
"""Leading-log conductivity of a hot electron-positron-photon plasma.

Result under test: sigma = C T/(e^2 L), L = ln(1/e), with
  C = (16/pi) * integral x^2 w g dx,
  (x^2 w g')' - 2 w g - (3/8) x g/sinh(x) = -x^2 w.
x = p/T, w = f(1-f), f = Fermi function, g = scaled response of the electrons.
Also tested: the free Kubo loop has a delta function at zero frequency, and
a width Gamma changes its dc value to e^2 T^2/(9 Gamma).
Units: hbar = c = k_B = 1, e^2 = 4 pi alpha; T = 1 in the dimensionless tests.
m_D = Debye mass, m_inf = asymptotic thermal electron mass.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import zeta

pi = np.pi


def fermi(x):
    return 1.0 / (np.exp(x) + 1.0)


def bose(x):
    return 1.0 / np.expm1(x)


def weight(x):
    return 0.25 / np.cosh(x / 2) ** 2


def gauss(a, b, n):
    y, v = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * y + 0.5 * (b + a), 0.5 * (b - a) * v


def close(a, b, rel):
    assert abs(a - b) <= rel * abs(b), (a, b)


# ---------- spin-summed squared amplitudes from explicit gamma matrices
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
gamma = [np.kron(pauli[2], np.eye(2))]
gamma += [np.kron(1j * pauli[1], sig) for sig in pauli]
metric = np.array([1.0, -1.0, -1.0, -1.0])


def slash(v):
    return sum(metric[m] * v[m] * gamma[m] for m in range(4))


def square(v):
    return float(np.sum(metric * v * v))


def two_photon_sum(p_in, p_out, a, b):
    """Spin sum for a fermion line with two photons; a, b are internal momenta."""
    total = 0
    for m in range(4):
        for n in range(4):
            gm, gn = gamma[m], gamma[n]
            amp = gn @ slash(a) @ gm / square(a) + gm @ slash(b) @ gn / square(b)
            bar = gm @ slash(a) @ gn / square(a) + gn @ slash(b) @ gm / square(b)
            total += metric[m] * metric[n] * np.trace(
                slash(p_out) @ amp @ slash(p_in) @ bar)
    return total.real


ang = 0.8
p1 = np.array([1.0, 0, 0, 1])
k1 = np.array([1.0, 0, 0, -1])
p2 = np.array([1.0, np.sin(ang), 0, np.cos(ang)])
k2 = p1 + k1 - p2
s_m, t_m, u_m = square(p1 + k1), square(p1 - p2), square(p1 - k2)
exchange = 0
for m in range(4):
    for n in range(4):
        line1 = np.trace(slash(p2) @ gamma[m] @ slash(p1) @ gamma[n])
        line2 = np.trace(slash(k2) @ gamma[m] @ slash(k1) @ gamma[n])
        exchange += metric[m] * metric[n] * line1 * line2 / t_m ** 2
close(exchange.real, 8 * (s_m ** 2 + u_m ** 2) / t_m ** 2, 1e-10)
# Compton: p2 is the outgoing electron, k2 the outgoing photon
compton = two_photon_sum(p1, p2, p1 + k1, p1 - k2)
close(compton, 8 * (-u_m / s_m - s_m / u_m), 1e-10)
# annihilation: k1 is the positron, p2 and k2 are the photons
annihilation = two_photon_sum(p1, k1, p1 - p2, p1 - k2)
close(annihilation, 8 * (u_m / t_m + t_m / u_m), 1e-10)

# ---------- collision integrals, exact two-body kinematics
# per unit logarithm of the squared momentum transfer, whose full range is 2 L
xg, xw = gauss(0, 45, 60)
cg, cw = gauss(-1, 1, 12)
psi = 2 * pi * (np.arange(8) + 0.5) / 8
p, k, c, az = np.meshgrid(xg, xg, cg, psi, indexing="ij")
vol = (xw[:, None, None, None] * xw[None, :, None, None]
       * cw[None, None, :, None] / 8) * p * k / (32 * pi ** 4)
theta = 1e-3
S2, C2 = np.sin(theta / 2) ** 2, np.cos(theta / 2) ** 2
s = 2 * p * k * (1 - c)
amp = 0.5 * np.sqrt(s) * np.sin(theta)
tilt = np.sqrt((1 + c) / (1 - c))
sin_c = np.sqrt(1 - c * c)
p_vec = np.stack([0 * p, 0 * p, p])
k_vec = np.stack([k * sin_c, 0 * k, k * c])
p_new = np.stack([k * sin_c * S2 + amp * np.cos(az), amp * np.sin(az),
                  p * C2 + k * c * S2 + amp * tilt * np.cos(az)])
k_new = p_vec + k_vec - p_new
pn, kn = np.sqrt((p_new ** 2).sum(0)), np.sqrt((k_new ** 2).sum(0))
assert np.max(np.abs(pn + kn - p - k)) < 1e-9     # energy conservation

# test function: phi = |p| p_vector/T, that is chi(p) = p^2/T, here with T = 1
phi_p, phi_k = p * p_vec, k * k_vec
phi_pn, phi_kn = pn * p_new, kn * k_new
stat = fermi(p) * fermi(k) * (1 - fermi(pn)) * (1 - fermi(kn))
photon_num = np.sum(vol * stat * ((phi_p - phi_pn) ** 2).sum(0) / S2) / pi
photon_formula = quad(lambda x: x * x * weight(x) * 6 * x * x, 0, 60)[0]
photon_formula /= 48 * pi * 2 * pi ** 2
close(photon_num, photon_formula, 2e-3)

comp_stat = fermi(p) * bose(k) * (1 + bose(pn)) * (1 - fermi(kn))
anni_stat = fermi(p) * fermi(k) * (1 + bose(pn)) * (1 + bose(kn))
conv_num = np.sum(vol * (comp_stat * (phi_p * (phi_p - phi_kn)).sum(0)
                         + anni_stat * (phi_p * (phi_p - phi_k)).sum(0)))
conv_num /= 2 * pi
conv_formula = quad(lambda x: x ** 5 * fermi(x) * (1 + bose(x)), 0, 60)[0]
conv_formula /= 64 * pi * 2 * pi ** 2
close(conv_num, conv_formula, 2e-3)


# ---------- screening from hard-thermal-loop propagators
def photon_kernel(q):
    """Integral over longitudinal momentum, m_D = 1, q = transverse momentum."""
    def integrand(x):
        log = np.log((1 + x) / (1 - x)) - 1j * pi
        d_long = 1 / (q * q / (1 - x * x) + 1 - 0.5 * x * log)
        d_tran = 1 / (q * q + 0.5 * (x * x + 0.5 * x * (1 - x * x) * log))
        both = abs(d_long.imag) + (1 - x * x) * abs(d_tran.imag)
        return both / (x * (1 - x * x))
    return 2 / pi * quad(integrand, 0, 1, limit=300)[0]


def electron_kernel(q):
    """Soft-electron exchange kernel per transverse momentum area, m_inf = 1."""
    mf2 = 0.5

    def integrand(x):
        qq = q / np.sqrt(1 - x * x)
        q0 = 0.5 * (np.log((1 + x) / (1 - x)) - 1j * pi)
        plus = 1 / (qq * (x - 1) - mf2 / qq * ((1 - x) * q0 + 1))
        minus = 1 / (qq * (x + 1) - mf2 / qq * ((1 + x) * q0 - 1))
        spectral = -2 * ((1 - x) * plus + (1 + x) * minus).imag
        return spectral * q / (1 - x * x) ** 1.5
    return quad(integrand, -1, 1, limit=300)[0] / (2 * pi)


for q in (0.3, 1.0, 4.0):
    close(photon_kernel(q), 1 / (q * q * (q * q + 1)), 1e-3)
    close(electron_kernel(q), 1 / (q * q + 1), 1e-3)

# ---------- free Kubo loop: Dirac projectors, delta function, pair term
alpha_mat = [gamma[0] @ gamma[i] for i in (1, 2, 3)]
intra = inter = 0.0
for mu, v in zip(*np.polynomial.legendre.leggauss(6)):
    ham = np.sqrt(1 - mu * mu) * alpha_mat[0] + mu * alpha_mat[2]
    up, down = (np.eye(4) + ham) / 2, (np.eye(4) - ham) / 2
    vz = alpha_mat[2]
    intra += 0.5 * v * np.trace(up @ vz @ up @ vz).real
    inter += 0.5 * v * np.trace(up @ vz @ down @ vz).real
drude = 2 * intra * quad(lambda x: x * x * weight(x), 0, 60)[0] / (2 * pi ** 2)
close(drude, 1 / 9, 1e-8)

freq, smear = 1.0, 0.005
kk = np.linspace(0.4, 0.6, 20001)
delta = np.exp(-0.5 * ((freq - 2 * kk) / smear) ** 2) / (smear * np.sqrt(2 * pi))
pair = np.sum(kk ** 2 * delta * (fermi(-kk) - fermi(kk))) * (kk[1] - kk[0])
pair *= pi * inter / (2 * pi ** 2 * freq)
close(pair, freq * np.tanh(freq / 4) / (12 * pi), 1e-3)


def broadened_loop(width):
    """dc intraband loop over e^2, with Lorentzian spectral functions."""
    total = 0.0
    for lo, hi in ((-30, 0), (0, 45)):
        for en, v in zip(*gauss(lo, hi, 120)):
            angle, av = gauss(np.arctan(-2 * en / width), pi / 2, 120)
            mom = en + 0.5 * width * np.tan(angle)
            spec = width / (2 * pi) / ((en - mom) ** 2 + width ** 2 / 4)
            jac = 0.5 * width / np.cos(angle) ** 2
            total += v * weight(en) * np.sum(av * jac * mom ** 2 * spec ** 2)
    return pi * 2 * intra * total / (2 * pi ** 2)


widths = (0.05, 0.01)
loops = [broadened_loop(g) for g in widths]
for g, value in zip(widths, loops):
    close(value, 1 / (9 * g), 2e-3)

# ---------- ladder rungs turn the total rate into the transport rate
mu, mw = np.polynomial.legendre.leggauss(60)
phi_az = 2 * pi * (np.arange(80) + 0.5) / 80
root = np.sqrt(1 - mu ** 2)
cosine = (mu[:, None, None] * mu[None, :, None]
          + root[:, None, None] * root[None, :, None] * np.cos(phi_az))
kernel = 2 * pi * ((1.1 - cosine) ** -2).mean(2) * mw[None, :]
rate_total = 2 * pi * quad(lambda y: (1.1 - y) ** -2, -1, 1)[0]
rate_transport = 2 * pi * quad(lambda y: (1 - y) * (1.1 - y) ** -2, -1, 1)[0]
term = mu / rate_total
ladder = term.copy()
for _ in range(200):
    term = kernel @ term / rate_total
    ladder += term
ladder_gain = rate_total * 1.5 * np.sum(mw * mu * ladder)
close(ladder_gain, rate_total / rate_transport, 1e-3)
assert np.max(np.abs(ladder * rate_transport - mu)) < 2e-3

# ---------- kinetic equation: variational bases and finite differences
xq, wq = gauss(1e-12, 60, 300)


def variational(size, electron_exchange):
    n = np.arange(1, size + 1)
    powers = xq[None, :] ** n[:, None]
    slopes = n[:, None] * xq[None, :] ** (n[:, None] - 1)
    source = powers @ (wq * xq ** 2 * weight(xq))
    local = 2 * weight(xq) + electron_exchange * 0.375 * xq / np.sinh(xq)
    form = (slopes * (wq * xq ** 2 * weight(xq))) @ slopes.T
    form += (powers * (wq * local)) @ powers.T
    return 16 / pi * source @ np.linalg.solve(form, source)


def finite_difference(electron_exchange, cells=20000, top=40.0):
    h = top / cells
    x = (np.arange(cells) + 0.5) * h
    face = np.arange(cells + 1) * h
    flux = face ** 2 * weight(face) / h ** 2
    flux[-1] = 0.0
    local = 2 * weight(x) + electron_exchange * 0.375 * x / np.sinh(x)
    band = np.zeros((3, cells))
    band[0, 1:] = -flux[1:-1]
    band[1] = flux[:-1] + flux[1:] + local
    band[2, :-1] = -flux[1:-1]
    g = solve_banded((1, 1), band, x ** 2 * weight(x))
    return 16 / pi * h * np.sum(x ** 2 * weight(x) * g)


C_one = variational(1, 1)
C_five = variational(5, 1)
C_full = finite_difference(1)
C_photon_one = variational(1, 0)
C_photon = finite_difference(0)
closed = 16 / pi * (4.5 * zeta(3)) ** 2 / (pi ** 2 / 2 + 3 * pi ** 4 / 64)
close(C_one, closed, 1e-8)
close(C_five, C_full, 5e-4)
close(variational(5, 0), C_photon, 5e-4)
assert C_one < C_full < C_photon

# ---------- worked example, leading logarithm only
# The constant beside the logarithm is not computed. At this coupling it lowers
# sigma to roughly half the ln(1/e) value and raises the relaxation rate to match.
T_MeV = 10.0
e = np.sqrt(4 * pi * const.fine_structure)
L = np.log(1 / e)
mD, m_inf = e / np.sqrt(3), e / 2
L_alt = np.log(1 / mD)
kT = T_MeV * 1e6 * const.e
thermal_rate = kT / const.hbar
to_SI = const.epsilon_0 * thermal_rate
sigma = C_full / (e ** 2 * L)
sigma_alt = C_full / (e ** 2 * L_alt)
sigma_photon = C_photon / (e ** 2 * L)
D = e ** 4 * L / (24 * pi)
sigma_crude = e ** 2 / 9 * 3.0 ** 2 / (2 * D)
close(sigma_crude * e ** 2 * L, 12 * pi, 1e-10)
relax = (e ** 2 / 9) / sigma
me_MeV = const.m_e * const.c ** 2 / const.e / 1e6

print(f"Photon-exchange integral, phase space  : {photon_num:.6f} (e^4 T^6)")
print(f"Photon-exchange integral, diffusion    : {photon_formula:.6f} (e^4 T^6)")
print(f"Electron-exchange integral, phase space: {conv_num:.6f} (e^4 T^8/T^2)")
print(f"Electron-exchange integral, rate       : {conv_formula:.6f} (same unit)")
print(f"Photon screening kernel at q=m_D       : {photon_kernel(1.0):.5f} (T/m_D^2)")
print(f"Electron screening factor at q=m_inf   : {electron_kernel(1.0):.5f}")
print(f"Intraband and interband velocity traces: {intra:.5f}, {inter:.5f}")
print(f"Drude weight                           : {drude:.6f} e^2 T^2")
for g, value in zip(widths, loops):
    print(f"Intraband loop, width {g:.2f} T           : {value:.4f} e^2 T")
print(f"Model kernel, transport/total rate     : {rate_transport/rate_total:.4f}")
print(f"Model kernel, ladder sum/bare loop     : {ladder_gain:.4f}")
print(f"C, one-term trial, both exchanges      : {C_one:.4f}")
print(f"C, five-term trial, both exchanges     : {C_five:.4f}")
print(f"C, finite differences, both exchanges  : {C_full:.4f}")
print(f"C, one-term trial, photon exchange only: {C_photon_one:.4f}")
print(f"C, finite diff., photon exchange only  : {C_photon:.4f}")
print(f"C, crude one-line estimate             : {sigma_crude*e**2*L:.3f}")
print(f"Temperature k_B T                      : {T_MeV:.1f} MeV")
print(f"Electron rest energy                   : {me_MeV:.4f} MeV")
print(f"Coupling e                             : {e:.5f}")
print(f"e^2                                    : {e**2:.5f}")
print(f"ln(1/e)                                : {L:.4f}")
print(f"ln(T/m_D)                              : {L_alt:.4f}")
print(f"Debye mass m_D                         : {mD*T_MeV:.3f} MeV")
print(f"Asymptotic electron mass m_inf         : {m_inf*T_MeV:.3f} MeV")
print(f"Momentum diffusion D                   : {D:.3e} T^3")
print(f"k_B T/hbar                             : {thermal_rate:.4e} 1/s")
print(f"epsilon_0 k_B T/hbar                   : {to_SI:.4e} S/m")
print(f"sigma/T with ln(1/e)                   : {sigma:.1f}")
print(f"sigma/T with ln(T/m_D)                 : {sigma_alt:.1f}")
print(f"sigma/T, photon exchange only          : {sigma_photon:.1f}")
print(f"Conductivity with ln(1/e)              : {sigma*to_SI:.2e} S/m")
print(f"Conductivity with ln(T/m_D)            : {sigma_alt*to_SI:.2e} S/m")
print(f"Leading-log current relaxation rate    : {relax:.3e} T")
print(f"Leading-log current relaxation time    : {1/(relax*thermal_rate):.2e} s")
print("success")
```

Printed output:

```
Photon-exchange integral, phase space  : 0.045815 (e^4 T^6)
Photon-exchange integral, diffusion    : 0.045815 (e^4 T^6)
Electron-exchange integral, phase space: 0.030280 (e^4 T^8/T^2)
Electron-exchange integral, rate       : 0.030280 (same unit)
Photon screening kernel at q=m_D       : 0.50000 (T/m_D^2)
Electron screening factor at q=m_inf   : 0.50000
Intraband and interband velocity traces: 0.66667, 1.33333
Drude weight                           : 0.111111 e^2 T^2
Intraband loop, width 0.05 T           : 2.2226 e^2 T
Intraband loop, width 0.01 T           : 11.1112 e^2 T
Model kernel, transport/total rate     : 0.2197
Model kernel, ladder sum/bare loop     : 4.5522
C, one-term trial, both exchanges      : 15.6849
C, five-term trial, both exchanges     : 15.6918
C, finite differences, both exchanges  : 15.6964
C, one-term trial, photon exchange only: 30.1978
C, finite diff., photon exchange only  : 30.3908
C, crude one-line estimate             : 37.699
Temperature k_B T                      : 10.0 MeV
Electron rest energy                   : 0.5110 MeV
Coupling e                             : 0.30282
e^2                                    : 0.09170
ln(1/e)                                : 1.1946
ln(T/m_D)                              : 1.7439
Debye mass m_D                         : 1.748 MeV
Asymptotic electron mass m_inf         : 1.514 MeV
Momentum diffusion D                   : 1.332e-04 T^3
k_B T/hbar                             : 1.5193e+22 1/s
epsilon_0 k_B T/hbar                   : 1.3452e+11 S/m
sigma/T with ln(1/e)                   : 143.3
sigma/T with ln(T/m_D)                 : 98.2
sigma/T, photon exchange only          : 277.4
Conductivity with ln(1/e)              : 1.93e+13 S/m
Conductivity with ln(T/m_D)            : 1.32e+13 S/m
Leading-log current relaxation rate    : 7.111e-05 T
Leading-log current relaxation time    : 9.26e-19 s
success
```
